# Onsager matrix of two species in single file on a ring: test program

```python
"""Two species on a periodic ring of M sites, hopping without passing.

Result under test: the long-time Onsager matrix is
    L_ij = N_i N_j D_c / (ring length * kT),
    D_c  = a^2 (M - N) / ((M - 1) * sum_i N_i / w_i),
with N_i particles of species i, N = sum N_i, site spacing a, and w_i the
hop rate of species i to EACH neighbouring site when that site is empty.
Inside the program displacements are counted in sites, and K_ij is the limit
of <R_i R_j>/(2 t), R_i being the summed displacement of species i.
Forces f_i are work per hop divided by kT. In a state, 0 is an empty site
and 1, 2, 3 are species. All material parameters are rough values.
"""
import random
import numpy as np
from scipy import constants as const


def build_chain(start, rates, repulsion=0.0, swap=0.0, force=None):
    """All states reachable from start, and all jumps between them."""
    sites, kinds = len(start), len(rates)
    force = np.zeros(kinds) if force is None else np.array(force, float)

    def energy(s):
        return repulsion * sum(s[i] > 0 and s[i - 1] > 0 for i in range(sites))

    index, states = {start: 0}, [start]
    src, dst, rate, disp = [], [], [], []
    n = 0
    while n < len(states):
        s = states[n]
        for i in range(sites):
            j = (i + 1) % sites
            left, right = s[i], s[j]
            if left == right:
                continue
            if left and right:
                if swap == 0.0:
                    continue
                base = swap
            else:
                base = rates[max(left, right) - 1]
            d = np.zeros(kinds)
            if left:
                d[left - 1] += 1
            if right:
                d[right - 1] -= 1
            new = list(s)
            new[i], new[j] = right, left
            new = tuple(new)
            if new not in index:
                index[new] = len(states)
                states.append(new)
            src.append(n)
            dst.append(index[new])
            disp.append(d)
            rate.append(base * np.exp((force @ d - energy(new) + energy(s)) / 2))
        n += 1
    src, dst = np.array(src), np.array(dst)
    rate, disp = np.array(rate), np.array(disp)
    gen = np.zeros((len(states), len(states)))
    np.add.at(gen, (src, dst), rate)
    np.add.at(gen, (src, src), -rate)
    velocity = np.zeros((len(states), kinds))
    np.add.at(velocity, src, rate[:, None] * disp)
    weight = np.exp(-np.array([energy(s) for s in states]))
    return dict(states=states, src=src, dst=dst, rate=rate, disp=disp,
                gen=gen, vel=velocity, prob=weight / weight.sum())


def long_time_matrix(c):
    """K from the covariance of the martingale part of the displacement."""
    u = np.zeros_like(c["vel"])
    u[1:] = np.linalg.solve(c["gen"][1:, 1:], -c["vel"][1:])
    step = c["disp"] + u[c["dst"]] - u[c["src"]]
    flow = c["prob"][c["src"]] * c["rate"]
    return 0.5 * step.T @ (flow[:, None] * step)


def driven_velocity(start, rates, force):
    """Steady summed velocity of each species under a finite force."""
    c = build_chain(start, rates, force=force)
    m = c["gen"].T / c["rate"].max()
    m[0] = 1.0
    rhs = np.zeros(len(m))
    rhs[0] = 1.0
    return np.linalg.solve(m, rhs) @ c["vel"]


def centre_diffusion(sites, numbers, rates):
    """Derived D_c in sites^2 per second."""
    numbers, rates = np.array(numbers), np.array(rates)
    return (sites - numbers.sum()) / ((sites - 1) * (numbers / rates).sum())


def counts(start, kinds):
    return np.array([start.count(k + 1) for k in range(kinds)])


def non_rank_one(k):
    return 1 - k[0, 1] ** 2 / (k[0, 0] * k[1, 1])


# ---- general tests on several rings, orders and rates
worst = 0.0
for ring, w in [((1, 2, 0, 0, 0), (1.0, 3.0)),
                ((1, 1, 2, 2, 0, 0, 0), (2.0, 0.3)),
                ((1, 2, 1, 2, 0, 0, 0), (2.0, 0.3)),
                ((1, 1, 1, 2, 1, 2, 0, 0, 0), (0.7, 5.0)),
                ((1, 2, 2, 1, 2, 0), (1.0, 0.1))]:
    num = counts(ring, 2)
    c = build_chain(ring, w)
    free = np.mean([sum(s[i - 1] > 0 and s[i] == 0 for i in range(len(s)))
                    / num.sum() for s in c["states"]])
    assert abs(free - (len(ring) - num.sum()) / (len(ring) - 1)) < 1e-12
    assert np.abs(c["vel"] @ (1 / np.array(w))).max() < 1e-12
    derived = np.outer(num, num) * centre_diffusion(len(ring), num, w)
    worst = max(worst, np.abs(long_time_matrix(c) / derived - 1).max())
assert worst < 1e-8

# ---- worked example
T, spacing, attempt = 300.0, 0.3, 1e13            # K, nm, Hz
barrier = np.array([0.3, 0.4])                    # eV
kT = const.k * T / const.e                        # eV
w = attempt * np.exp(-barrier / kT)
ring = (1, 1, 2, 1, 2, 0, 0, 0)
M, num = len(ring), counts(ring, 2)
N = int(num.sum())
length = M * spacing
chain = build_chain(ring, w)
K = long_time_matrix(chain)
Dc = centre_diffusion(M, num, w)
assert np.allclose(K, np.outer(num, num) * Dc, rtol=1e-7)
other_order = long_time_matrix(build_chain((1, 1, 1, 2, 2, 0, 0, 0), w))
assert np.allclose(other_order, K, rtol=1e-7)
L = K * spacing ** 2 / (kT * length)              # nm/(eV s)
eig = np.linalg.eigvalsh(K)
assert abs(eig[0]) < 1e-8 * eig[1]

# Onsager matrix from driven steady states
h = 1e-4
response = np.array([(driven_velocity(ring, w, h * e)
                      - driven_velocity(ring, w, -h * e)) / (2 * h)
                     for e in np.eye(2)]).T
assert np.allclose(response, K, rtol=1e-5)
balanced = driven_velocity(ring, w, [2.0, -2.0 * num[0] / num[1]])
unbalanced = driven_velocity(ring, w, [2.0, 0.0])
assert np.abs(balanced).max() < 1e-7 * np.abs(unbalanced).max()

# labelled walk: displacements of two particles differ by at most M - N sites
random.seed(4)
x, spread = list(range(N)), 0
for _ in range(100000):
    k = random.randrange(N)
    if random.random() < 0.5:
        ahead = x[k + 1] if k < N - 1 else x[0] + M
        x[k] += ahead > x[k] + 1
    else:
        behind = x[k - 1] if k > 0 else x[-1] - M
        x[k] -= behind < x[k] - 1
    moved = [x[q] - q for q in range(N)]
    spread = max(spread, max(moved) - min(moved))
assert spread == M - N

# finite-time covariance by diagonalization (symmetric generator)
assert np.allclose(chain["gen"], chain["gen"].T)
lam, vec = np.linalg.eigh(-chain["gen"])
amp = (vec.T @ chain["vel"] / np.sqrt(len(lam)))[1:]
lam = lam[1:]
flow = chain["prob"][chain["src"]] * chain["rate"]
direct = 0.5 * chain["disp"].T @ (flow[:, None] * chain["disp"])


def matrix_at(t):
    """<R_i R_j>/(2 t) at time t."""
    g = 1 / lam + np.expm1(-lam * t) / (lam ** 2 * t)
    return direct - amp.T @ (g[:, None] * amp)


rel = amp @ np.array([1 / num[0], -1 / num[1]])
tau = 1 / lam[rel ** 2 > 1e-10 * (rel ** 2).sum()].min()
plateau = 2 * (rel ** 2 / lam ** 2).sum()         # sites^2


def separation(s):
    """Mean position of species 1 minus that of species 2, ring cut open."""
    occ = [i for i in range(M) if s[i]]
    for r in range(N):
        order = occ[r:] + occ[:r]
        if tuple(s[i] for i in order) == ring[:N]:
            pos = np.array([(i - order[0]) % M for i in order])
            kind = np.array(ring[:N])
            return pos[kind == 1].mean() - pos[kind == 2].mean()


assert abs(plateau / (2 * np.var([separation(s) for s in chain["states"]]))
           - 1) < 1e-7
z_weight = (1 / w) / (num / w).sum()
history = []
for multiple in (0.01, 1.0, 100.0, 10000.0):
    t = multiple * tau
    Kt = matrix_at(t)
    assert abs(z_weight @ Kt @ z_weight / Dc - 1) < 1e-6
    root = (M - N) / np.sqrt(2 * Dc * t)
    error = np.abs(Kt / (np.outer(num, num) * Dc) - 1).max()
    assert error <= 2 * root + root ** 2
    history.append((multiple, Kt[0, 1] / np.sqrt(Kt[0, 0] * Kt[1, 1]), error))
assert history[-1][2] < 0.01

# ---- neglected effects, rough parameters
repel = 0.05                                      # eV per neighbour pair
K_rep = long_time_matrix(build_chain(ring, w, repulsion=repel / kT))
assert np.allclose(K_rep / K_rep[0, 0], K / K[0, 0], rtol=1e-6)

slow_barrier = 0.6                                # eV
w3 = np.append(w, attempt * np.exp(-slow_barrier / kT))
ring3 = (1, 1, 2, 1, 2, 3, 0, 0)
num3 = counts(ring3, 3)
D3 = centre_diffusion(M, num3, w3)
K3 = long_time_matrix(build_chain(ring3, w3))
assert np.allclose(K3, np.outer(num3, num3) * D3, rtol=1e-4)

swap_barrier = 0.7                                # eV
swap = attempt * np.exp(-swap_barrier / kT)
K_swap = long_time_matrix(build_chain(ring, w, swap=swap))
diff = np.array([1 / num[0], -1 / num[1]])
D_rel = diff @ K_swap @ diff
assert D_rel > 0
t_swap = plateau / (2 * D_rel)
K_free = long_time_matrix(build_chain(ring, w, swap=w[0]))
assert non_rank_one(K_free) > 0.1

quantum = const.h * attempt / (const.k * T)
tunnelling = 1 + quantum ** 2 / 24

scale = 40
D_long = centre_diffusion(scale * M, scale * num, w)
L_long = (scale ** 2 * num[0] * num[1] * D_long * spacing ** 2
          / (kT * scale * length))


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


print("species 1 = Li, species 2 = Na; rough parameters")
show("temperature", T, "K")
show("kT", kT, "eV")
show("site spacing", spacing, "nm")
show("attempt frequency", attempt, "Hz")
show("barrier Li", barrier[0], "eV")
show("barrier Na", barrier[1], "eV")
print("sites, Li, Na:", M, num[0], num[1])
show("ring length", length, "nm")
show("hop rate Li, each way", w[0], "1/s")
show("hop rate Na, each way", w[1], "1/s")
show("probability right site free", (M - N) / (M - 1))
show("D_c", Dc * spacing ** 2 * 1e-14, "cm2/s")
show("D_c converted", Dc * spacing ** 2 * 100, "angstrom2/s")
show("L LiLi", L[0, 0], "nm/(eV s)")
show("L LiNa", L[0, 1], "nm/(eV s)")
show("L NaNa", L[1, 1], "nm/(eV s)")
show("L LiNa converted", L[0, 1] * 10, "angstrom/(eV s)")
print(f"|small/large eigenvalue|: {abs(eig[0] / eig[1]):.1e}")
print(f"worst relative error, five test rings: {worst:.1e}")
show("force on Li only", 1e-3, "eV/nm")
show("Li flux", L[0, 0] * 1e-3, "1/s")
show("Na flux", L[1, 0] * 1e-3, "1/s")
show("largest displacement difference seen", spread * spacing, "nm")
show("rms plateau of mean Li-Na difference",
     np.sqrt(plateau) * spacing, "nm")
show("relaxation time tau", tau, "s")
for multiple, corr, error in history:
    print(f"t/tau {multiple:g}: correlation {corr:.6f}, "
          f"max rel. error {error:.3g}")
show("time b^2/(2 D_c)", (M - N) ** 2 / (2 * Dc), "s")
show("long ring, sites", scale * M)
show("long ring D_c", D_long * spacing ** 2 * 1e-14, "cm2/s")
show("long ring L LiNa", L_long, "nm/(eV s)")
show("long ring b^2/(2 D_c)",
     (scale * (M - N)) ** 2 / (2 * D_long), "s")
show("neighbour repulsion", repel, "eV")
show("D_c ratio with repulsion", K_rep[0, 0] / K[0, 0])
show("slow defect barrier", slow_barrier, "eV")
show("D_c ratio with one slow defect", D3 / Dc)
show("exchange barrier", swap_barrier, "eV")
show("exchange rate", swap, "1/s")
show("1 - correlation^2 with exchange", non_rank_one(K_swap))
show("LiLiNaLiNa plateau / order-averaged growth rate", t_swap, "s")
show("1 - correlation^2, exchange at Li hop rate", non_rank_one(K_free))
show("leading tunnelling factor on rates", tunnelling)
print("no test failed")
```

It prints:

```
species 1 = Li, species 2 = Na; rough parameters
temperature: 300 K
kT: 0.025852 eV
site spacing: 0.3 nm
attempt frequency: 1e+13 Hz
barrier Li: 0.3 eV
barrier Na: 0.4 eV
sites, Li, Na: 8 3 2
ring length: 2.4 nm
hop rate Li, each way: 9.1248e+07 1/s
hop rate Na, each way: 1.9068e+06 1/s
probability right site free: 0.42857
D_c: 3.5656e-10 cm2/s
D_c converted: 3.5656e+06 angstrom2/s
L LiLi: 5.1721e+06 nm/(eV s)
L LiNa: 3.448e+06 nm/(eV s)
L NaNa: 2.2987e+06 nm/(eV s)
L LiNa converted: 3.448e+07 angstrom/(eV s)
|small/large eigenvalue|: 3.3e-15
worst relative error, five test rings: 1.8e-14
force on Li only: 0.001 eV/nm
Li flux: 5172.1 1/s
Na flux: 3448 1/s
largest displacement difference seen: 0.9 nm
rms plateau of mean Li-Na difference: 0.2 nm
relaxation time tau: 2.7177e-08 s
t/tau 0.01: correlation 0.001941, max rel. error 31.5
t/tau 1: correlation 0.137781, max rel. error 14.5
t/tau 100: correlation 0.909492, max rel. error 0.194
t/tau 10000: correlation 0.998969, max rel. error 0.00194
time b^2/(2 D_c): 1.1359e-05 s
long ring, sites: 320
long ring D_c: 7.8241e-12 cm2/s
long ring L LiNa: 3.0265e+06 nm/(eV s)
long ring b^2/(2 D_c): 0.82821 s
neighbour repulsion: 0.05 eV
D_c ratio with repulsion: 1.0708
slow defect barrier: 0.6 eV
D_c ratio with one slow defect: 0.00059993
exchange barrier: 0.7 eV
exchange rate: 17.399 1/s
1 - correlation^2 with exchange: 6.6919e-05
LiLiNaLiNa plateau / order-averaged growth rate: 0.0083818 s
1 - correlation^2, exchange at Li hop rate: 0.11667
leading tunnelling factor on rates: 1.1066
no test failed
```
